# Magic-angle hopping and turning: cancelling second-rank anisotropy in three steps: a program that tests the result

```python
"""Three sample positions 120 degrees apart about the magic axis.

Result under test: for a first-order offset Omega = n.T.n (n = field direction
in the sample, T = any real 3x3 matrix), the three offsets add up to trace(T),
so every second-rank anisotropy cancels and three isotropic offsets remain.
T = larmor*sigma + m_S*D: sigma is the shielding tensor, D the dipolar tensor
to an unlike spin in the state m_S. Energies in eV, times in hbar/eV.
The laboratory z axis is the field; the rotor axis lies in the xz plane.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.special import eval_legendre
from scipy.spatial.transform import Rotation

MAGIC = np.arccos(1 / np.sqrt(3))
HOPS = 2 * np.pi * np.arange(3) / 3
EYE = np.eye(3)
rng = np.random.default_rng(7)


def rotor_axis(tilt):
    return np.array([np.sin(tilt), 0.0, np.cos(tilt)])


def turned(tensor, turn, tilt=MAGIC):
    """Laboratory tensor after the sample is turned about the rotor axis."""
    rot = Rotation.from_rotvec(turn * rotor_axis(tilt)).as_matrix()
    return rot @ tensor @ rot.T


def offset(tensor, turn, tilt=MAGIC):
    return turned(tensor, turn, tilt)[2, 2]


def hop_offsets(tensor, tilt=MAGIC):
    return np.array([offset(tensor, a, tilt) for a in HOPS])


def field_directions(tilt=MAGIC):
    """Field directions seen from the sample, one per row."""
    return np.array([Rotation.from_rotvec(a * rotor_axis(tilt)).as_matrix()[2]
                     for a in HOPS])


# Symbolic sum of the three dyads on a cone of any opening angle
th, ph = sp.symbols("theta phi", real=True)
dyads = sp.zeros(3, 3)
for k in range(3):
    az = ph + 2 * sp.pi * k / 3
    v = sp.Matrix([sp.sin(th) * sp.cos(az), sp.sin(th) * sp.sin(az), sp.cos(th)])
    dyads += v * v.T
cone_sum = sp.diag(sp.Rational(3, 2) * sp.sin(th)**2,
                   sp.Rational(3, 2) * sp.sin(th)**2, 3 * sp.cos(th)**2)
for entry in dyads - cone_sum:
    assert sp.simplify(sp.expand(sp.expand_trig(entry))) == 0

# Arbitrary tensors and starting angles, at the magic angle and away from it
for _ in range(20):
    trial = rng.normal(size=(3, 3))
    start = rng.uniform(0, 2 * np.pi)
    total = sum(offset(trial, start + a) for a in HOPS)
    assert abs(total - np.trace(trial)) < 1e-12
    tilt = rng.uniform(0, np.pi)
    axis = rotor_axis(tilt)
    rank2 = (trial + trial.T) / 2 - np.trace(trial) * EYE / 3
    law = np.trace(trial) + 3 * eval_legendre(2, np.cos(tilt)) * axis @ rank2 @ axis
    assert abs(hop_offsets(trial, tilt).sum() - law) < 1e-12
frame = field_directions()
assert np.allclose(frame @ frame.T, EYE, atol=1e-12)

# Model parameters
larmor = 5e-7                                  # eV
principal_ppm = np.array([-30.0, 20.0, 160.0])
euler_deg = np.array([30.0, 50.0, 70.0])
antisym_ppm = 15.0
distance = 2.0                                 # angstrom
pair_tilt_deg, pair_azimuth_deg = 40.0, 110.0
gamma_ratio = 0.25                             # observed nucleus / proton
tau = 2e10                                     # hbar/eV, one window
period = 2e11                                  # hbar/eV, one rotor turn

axes = Rotation.from_euler("ZYZ", euler_deg, degrees=True).as_matrix()
sigma = axes @ np.diag(principal_ppm) @ axes.T * 1e-6
sigma[0, 2] += antisym_ppm * 1e-6
sigma[2, 0] -= antisym_ppm * 1e-6
pt, pa = np.radians([pair_tilt_deg, pair_azimuth_deg])
pair = np.array([np.sin(pt) * np.cos(pa), np.sin(pt) * np.sin(pa), np.cos(pt)])

# Dipolar strength in atomic units, checked against the SI expression
gamma_p = const.physical_constants["proton gyromag. ratio"][0]
hartree_ev = const.physical_constants["Hartree energy in eV"][0]
bohr = const.physical_constants["Bohr radius"][0]
gamma_au = gamma_p * const.m_e / const.e
r_au = distance * const.angstrom / bohr
dip = const.alpha**2 * gamma_ratio * gamma_au**2 / r_au**3 * hartree_ev
dip_si = (const.mu_0 / (4 * np.pi) * gamma_ratio * gamma_p**2 * const.hbar**2
          / (distance * const.angstrom)**3 / const.e)
assert abs(dip / dip_si - 1) < 1e-6
D = dip * (EYE - 3 * np.outer(pair, pair))
T_up, T_down = larmor * sigma + D / 2, larmor * sigma - D / 2
iso = larmor * principal_ppm.mean() * 1e-6
up, down = hop_offsets(T_up), hop_offsets(T_down)
assert abs(up.sum() - 3 * iso) < 1e-21 and abs(down.sum() - 3 * iso) < 1e-21
assert np.ptp(up) > 0.1 * iso and np.max(abs(up - down)) > 0.01 * iso

# Storage between windows, followed with spin-1/2 density matrices
sx = np.array([[0, 1], [1, 0]], complex)
sy = np.array([[0, -1j], [1j, 0]])
sz = np.diag([1.0 + 0j, -1.0])


def rotate(rho, generator, angle):
    u = expm(-0.5j * angle * generator)
    return u @ rho @ u.conj().T


def stored_signal(phases, choices):
    rho = (np.eye(2) + sx) / 2
    for phase, choice in zip(phases[:2], choices):
        rho = rotate(rho, sz, phase)
        if choice == "c":
            rho = rotate(rho, sy, -np.pi / 2)
        else:
            rho = rotate(rho, sx, np.pi / 2)
        rho = np.diag(np.diag(rho))            # transverse part assumed lost
        rho = rotate(rho, sy, np.pi / 2)
    rho = rotate(rho, sz, phases[2])
    return np.trace(rho @ (sx + 1j * sy))


def combined_signal(phases):
    s = {c: stored_signal(phases, c) for c in ("cc", "ss", "sc", "cs")}
    return s["cc"] - s["ss"] + 1j * (s["sc"] + s["cs"])


for q in Rotation.random(6, random_state=3).as_matrix():
    for tensor in (T_up, T_down):
        got = combined_signal(tau * hop_offsets(q @ tensor @ q.T))
        assert abs(got - np.exp(3j * tau * iso)) < 1e-10
example_signal = combined_signal(tau * up)

# Continuous turning: phases integrated over moving windows
turn_phases = np.array([
    quad(lambda s: tau * offset(T_up, a + 2 * np.pi * s * tau / period), 0, 1)[0]
    for a in HOPS])
assert abs(turn_phases.sum() - 3 * tau * iso) < 1e-10
assert np.max(abs(turn_phases - tau * up)) > 1e-3
long_window = period / 3
long_sum = sum(
    quad(lambda s: long_window * offset(T_up, a + 2 * np.pi * s / 3), 0, 1)[0]
    for a in HOPS)
assert abs(long_sum - 3 * long_window * iso) < 1e-9


# Powder signal after total time 3*tau, without and with hopping
def powder(n_beta, n_gamma, n_alpha=5):
    x, w = np.polynomial.legendre.leggauss(n_beta)
    al, be, ga = np.meshgrid(2 * np.pi * np.arange(n_alpha) / n_alpha,
                             np.arccos(x), 2 * np.pi * np.arange(n_gamma) / n_gamma,
                             indexing="ij")
    weight = np.broadcast_to(w[None, :, None], al.shape).ravel()
    weight = weight / weight.sum()
    angles = np.column_stack([al.ravel(), be.ravel(), ga.ravel()])
    q = Rotation.from_euler("ZYZ", angles).as_matrix()
    tensors = q @ T_up @ np.transpose(q, (0, 2, 1))
    each = np.einsum("ki,pij,kj->pk", frame, tensors, frame)
    fixed = np.sum(weight * np.exp(3j * tau * each[:, 0]))
    hopped = np.sum(weight * np.exp(1j * tau * each.sum(axis=1)))
    return abs(fixed), abs(hopped)


fixed_signal, hopped_signal = powder(24, 32)
assert abs(fixed_signal - powder(36, 48)[0]) < 1e-8
assert abs(hopped_signal - 1) < 1e-10 and fixed_signal < 0.95

# Two positions: a uniaxial tensor normal to both fields defeats any weights
two_mean = (offset(T_up, 0) + offset(T_up, np.pi)) / 2
assert abs(two_mean - iso) > 1e-3 * iso
for _ in range(5):
    n1, n2 = Rotation.random(2, random_state=rng.integers(10**6)).as_matrix()[:, 2]
    normal = np.cross(n1, n2)
    normal /= np.linalg.norm(normal)
    bad = np.outer(normal, normal) - EYE / 3
    weight = rng.uniform()
    assert abs(weight * n1 @ bad @ n1 + (1 - weight) * n2 @ bad @ n2) > 0.3

# Small error of the rotor tilt
misset_deg = 0.1
delta = np.radians(misset_deg)
e_axis = rotor_axis(MAGIC)
T2 = (T_up + T_up.T) / 2 - iso * EYE
# The laboratory tensor is rotated with the rotor axis, so the sample keeps
# its orientation relative to that axis while the tilt to the field changes.
tip = Rotation.from_rotvec([0, delta, 0]).as_matrix()
misset = hop_offsets(tip @ T_up @ tip.T, MAGIC + delta).sum() - 3 * iso
misset_law = -3 * np.sqrt(2) * delta * e_axis @ T2 @ e_axis
assert abs(misset / misset_law - 1) < 0.01     # next order in the small angle

# Fourth-rank function: the three-position sum depends on orientation
for u in Rotation.random(8, random_state=5).as_matrix()[:, 0]:
    c = frame @ u
    assert abs(eval_legendre(4, c).sum() - (35 * np.sum(c**4) - 21) / 8) < 1e-12
rank4_field = eval_legendre(4, frame @ frame[0]).sum()
rank4_axis = eval_legendre(4, frame @ e_axis).sum()
assert abs(rank4_field - rank4_axis) > 1

# Exact shielded splitting against the second-order residue
exact_sum = 0.0
for a in HOPS:
    b = (EYE - turned(sigma, a))[:, 2]
    levels = np.linalg.eigvalsh(-0.5 * (b[0] * sx + b[1] * sy + b[2] * sz))
    exact_sum += 1 - (levels[1] - levels[0])
residue = larmor * (exact_sum - np.trace(sigma))
residue_law = -larmor / 2 * (np.sum(sigma**2) - np.sum(hop_offsets(sigma)**2))
assert abs(residue / residue_law - 1) < 2e-3   # third order and rounding


# Like spins: zero summed Hamiltonian does not make the propagator unity
def spin_operator(op, site, count):
    out = np.eye(1)
    for j in range(count):
        out = np.kron(out, op / 2 if j == site else np.eye(2))
    return out


def like_spin_hamiltonians(points):
    count = len(points)
    ops = [[spin_operator(s, j, count) for s in (sx, sy, sz)] for j in range(count)]
    result = []
    for n in frame:
        h = np.zeros((2**count, 2**count), complex)
        for i in range(count):
            for j in range(i):
                r = points[i] - points[j]
                length = np.linalg.norm(r)
                strength = (1 - 3 * (n @ r / length)**2) / (2 * length**3)
                dot = sum(ops[i][m] @ ops[j][m] for m in range(3))
                h += strength * (3 * ops[i][2] @ ops[j][2] - dot)
        result.append(h)
    return result


points = np.array([[0.0, 0.0, 0.0], [1.0, 0.2, 0.1], [0.3, 1.1, 0.6]])
h1, h2, h3 = like_spin_hamiltonians(points)
assert np.allclose(h1 + h2 + h3, 0, atol=1e-12)
step = 0.01
change = expm(-1j * step * h3) @ expm(-1j * step * h2) @ expm(-1j * step * h1) - np.eye(8)
predicted = -step**2 / 2 * (h2 @ h1 - h1 @ h2)
assert np.linalg.norm(predicted) > 1e-7
assert np.linalg.norm(change - predicted) < 0.05 * np.linalg.norm(predicted)
g1, g2, g3 = like_spin_hamiltonians(points[:2])
assert np.allclose(expm(-1j * g3) @ expm(-1j * g2) @ expm(-1j * g1), np.eye(4), atol=1e-12)

# Worked example
print(f"magic angle: {np.degrees(MAGIC):.4f} degrees")
for k in range(3):
    print(f"field direction {k} in sample: {np.round(frame[k], 5)}")
print(f"Larmor energy: {larmor:.3e} eV")
print(f"shielding principal values: {principal_ppm} ppm")
print(f"shielding ZYZ Euler angles: {euler_deg} degrees")
print(f"antisymmetric part, xz = -zx: {antisym_ppm:.1f} ppm")
for name, row in zip("xyz", sigma * 1e6):
    print(f"full shielding tensor, row {name}: {np.round(row, 3)} ppm")
print(f"pair distance: {distance:.2f} angstrom")
print(f"pair tilt, azimuth: {pair_tilt_deg:.0f}, {pair_azimuth_deg:.0f} degrees")
print(f"gyromagnetic ratio / proton's: {gamma_ratio:.2f}")
print(f"dipolar strength d: {dip:.5e} eV")
for k in range(3):
    print(f"position {k}, offset for m_S=+1/2: {up[k]:.5e} eV")
    print(f"position {k}, offset for m_S=-1/2: {down[k]:.5e} eV")
print(f"sum of offsets, m_S=+1/2: {up.sum():.5e} eV")
print(f"sum of offsets, m_S=-1/2: {down.sum():.5e} eV")
print(f"isotropic offset: {iso:.5e} eV")
print(f"isotropic offset converted: {iso * const.e / const.h:.2f} Hz")
print(f"window length tau: {tau:.2e} hbar/eV")
print(f"rotor period: {period:.2e} hbar/eV")
print(f"hopping phases, m_S=+1/2: {np.round(tau * up, 5)} rad")
print(f"turning phases, m_S=+1/2: {np.round(turn_phases, 5)} rad")
print(f"sum of hopping phases: {tau * up.sum():.6f} rad")
print(f"sum of turning phases: {turn_phases.sum():.6f} rad")
print(f"phase of combined stored signal: {np.angle(example_signal):.6f} rad")
print(f"size of combined stored signal: {abs(example_signal):.6f} (no unit)")
print(f"powder signal size, partner spin up, no hopping: {fixed_signal:.5f} (no unit)")
print(f"powder signal size, partner spin up, hopping, four scans combined: {hopped_signal:.5f} (no unit)")
print(f"mean offset of two positions 180 deg apart: {two_mean:.5e} eV")
print(f"tilt error: {misset_deg:.2f} degrees")
print(f"change of three-offset sum by tilt error: {misset:.4e} eV")
print(f"linear estimate of that change: {misset_law:.4e} eV")
print(f"second-order shielding residue in sum: {residue:.3e} eV")
print(f"rank-4 sum, u along a field direction: {rank4_field:.5f} (no unit)")
print(f"rank-4 sum, u along the rotor axis: {rank4_axis:.5f} (no unit)")
print("every check passed")
```

Running it gives:

```
magic angle: 54.7356 degrees
field direction 0 in sample: [0. 0. 1.]
field direction 1 in sample: [0.70711 0.70711 0.     ]
field direction 2 in sample: [ 0.70711 -0.70711 -0.     ]
Larmor energy: 5.000e-07 eV
shielding principal values: [-30.  20. 160.] ppm
shielding ZYZ Euler angles: [30. 50. 70.] degrees
antisymmetric part, xz = -zx: 15.0 ppm
full shielding tensor, row x: [77.712 48.481 71.04 ] ppm
full shielding tensor, row y: [48.481 -2.124 46.569] ppm
full shielding tensor, row z: [41.04  46.569 74.412] ppm
pair distance: 2.00 angstrom
pair tilt, azimuth: 40, 110 degrees
gyromagnetic ratio / proton's: 0.25
dipolar strength d: 1.55243e-11 eV
position 0, offset for m_S=+1/2: 3.13033e-11 eV
position 0, offset for m_S=-1/2: 4.31091e-11 eV
position 1, offset for m_S=+1/2: 4.91812e-11 eV
position 1, offset for m_S=-1/2: 3.70938e-11 eV
position 2, offset for m_S=+1/2: -5.48449e-12 eV
position 2, offset for m_S=-1/2: -5.20287e-12 eV
sum of offsets, m_S=+1/2: 7.50000e-11 eV
sum of offsets, m_S=-1/2: 7.50000e-11 eV
isotropic offset: 2.50000e-11 eV
isotropic offset converted: 6044.97 Hz
window length tau: 2.00e+10 hbar/eV
rotor period: 2.00e+11 hbar/eV
hopping phases, m_S=+1/2: [ 0.62607  0.98362 -0.10969] rad
turning phases, m_S=+1/2: [ 0.73724  0.88613 -0.12337] rad
sum of hopping phases: 1.500000 rad
sum of turning phases: 1.500000 rad
phase of combined stored signal: 1.500000 rad
size of combined stored signal: 1.000000 (no unit)
powder signal size, partner spin up, no hopping: 0.27212 (no unit)
powder signal size, partner spin up, hopping, four scans combined: 1.00000 (no unit)
mean offset of two positions 180 deg apart: 2.75713e-11 eV
tilt error: 0.10 degrees
change of three-offset sum by tilt error: -3.3951e-13 eV
linear estimate of that change: -3.3972e-13 eV
second-order shielding residue in sum: -3.564e-15 eV
rank-4 sum, u along a field direction: 1.75000 (no unit)
rank-4 sum, u along the rotor axis: -1.16667 (no unit)
every check passed
```
